**Voronkov's critical ratio and oxide nucleation in silicon**

With fast vacancy–interstitial recombination and no defect drift driven by the temperature gradient, the net defect flux vanishes at (V/G)_c = E(D_I C_I − D_V C_V)/[kT_m²(C_V − C_I)]. Here V is the pull rate, G the interface temperature gradient, E the mean formation energy, and C and D are the concentrations and diffusivities at the melting point T_m. The program asserts that a numerical solution of the zero-flux problem reproduces this ratio for two parameter sets, and that the surviving excess has the predicted sign and slope around it. A separate two-species solution with finite recombination approaches the fast limit, and loses the criterion when recombination is switched off. For the example, the critical ratio is 0.131 mm²/(K min), or 0.39 mm/min at 3 K/mm. Numerical optimization also confirms the formulas for the precipitate's vacancy uptake, driving energy and nucleation barrier. At equal oxygen content and temperature, and with the vacancy supersaturation held at an assumed 10, 1 or 0.1, the model barrier is 1.7 eV for the vacancy-rich case, 5.0 eV for the neutral case and 46 eV for the interstitial-rich case. This contrast lasts only as long as the supersaturation does. The output also sizes the effects of temperature-dependent diffusivities and thermal stress. For radial escape it gives only the interstitial diffusion length during the time ℓ/V, with ℓ = kT_m²/(EG), which is 12.5 mm. Interstitials stay mobile for longer, so in interstitial-rich crystals the side surface drains them to a depth of a few centimetres.

## Numerical check

```python
"""Voronkov's criterion for growing silicon, and its effect on oxide nucleation.

Result under test: with fast vacancy-interstitial recombination and no defect
drift driven by the temperature gradient, the net flux
J_V - J_I vanishes at
  (V/G)_c = E (D_I C_I - D_V C_V) / (k Tm^2 (C_V - C_I)),
with concentrations C and diffusivities D at the melting point Tm and E the
mean formation energy. V: pull rate, G: interface temperature gradient.
Reduced depth s = z/ell, ell = k Tm^2/(E G); lam = V*ell (a diffusivity);
phi = (J_V - J_I)/V, the surviving vacancy excess (negative: interstitials).
Reduced units: concentration 1e14 cm^-3, diffusivity 1e-4 cm^2/s.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import diags, bmat
from scipy.sparse.linalg import spsolve

K_B = const.k / const.e                 # eV/K
C_UNIT, D_UNIT = 1e14, 1e-4
T_MELT = 1685.0                         # K
E_VAC, E_INT = 3.8, 4.2                 # formation energies, eV
E_MEAN = 0.5 * (E_VAC + E_INT)
MIG_VAC, MIG_INT = 0.4, 0.9             # migration energies, eV
SILICON = (8.0, 6.0, 0.4, 5.0)          # C_V, C_I, D_V, D_I in reduced units
GRADIENT = 30.0                         # K/cm


def critical_formula(mat):
    cv, ci, dv, di = mat
    return (di * ci - dv * cv) / (cv - ci)


def interface_y(lam, phi, mat=SILICON, mig=(0.0, 0.0), curve=0.0, depth=12.0):
    """Bounded solution traced back to the interface; y = ln(C_V/C_I)/2.

    mig: migration energies divided by E_MEAN; curve = k*Tm/E_MEAN makes T,
    instead of 1/T, linear in depth.
    """
    cv, ci, dv0, di0 = mat
    q0 = np.sqrt(cv * ci)

    def cooling(s):
        return s / (1 - curve * s)

    def rhs(s, y):
        x = cooling(s)
        dlnq = -1 / (1 - curve * s)**2
        q = q0 * np.exp(-x)
        a = dv0 * np.exp(-mig[0] * x + y[0])
        b = di0 * np.exp(-mig[1] * x - y[0])
        drift = lam * (2 * np.sinh(y[0]) - phi / q)
        return [(drift - dlnq * (a - b)) / (a + b)]

    start = np.arcsinh(phi / (2 * q0 * np.exp(-cooling(depth))))
    sol = solve_ivp(rhs, (depth, 0.0), [start], method="LSODA",
                    rtol=1e-9, atol=1e-10)
    assert sol.success
    return sol.y[0, -1]


def surviving_excess(lam, mat=SILICON):
    target = 0.5 * np.log(mat[0] / mat[1])
    return brentq(lambda p: interface_y(lam, p, mat) - target,
                  -5.9, 7.9, xtol=1e-10)


def critical_numeric(mat=SILICON, **options):
    target = 0.5 * np.log(mat[0] / mat[1])
    guess = critical_formula(mat)
    return brentq(lambda v: interface_y(v, 0.0, mat, **options) - target,
                  0.3 * guess, 2.5 * guess, xtol=1e-9)


def finite_rate_excess(lam, rates, mat=SILICON, depth=8.0, n=600):
    """Two-species reaction-diffusion solution for rising recombination rate."""
    cv0, ci0, dv, di = mat
    h = depth / n
    s = h * np.arange(1, n + 1)
    product = cv0 * ci0 * np.exp(-2 * s)

    def transport(d, c0):
        low = np.full(n - 1, d / h**2 + lam / (2 * h))
        up = np.full(n - 1, d / h**2 - lam / (2 * h))
        low[-1] = 2 * d / h**2
        source = np.zeros(n)
        source[0] = (d / h**2 + lam / (2 * h)) * c0
        return diags([low, np.full(n, -2 * d / h**2), up], [-1, 0, 1]), source

    op_v, src_v = transport(dv, cv0)
    op_i, src_i = transport(di, ci0)
    c_v = cv0 * np.exp(-0.1 * s)
    c_i = ci0 * np.exp(-0.1 * s)
    result = {}
    for rate in rates:
        converged = False
        for _ in range(100):
            reaction = rate * (c_v * c_i - product)
            residual = np.concatenate([op_v @ c_v + src_v - reaction,
                                       op_i @ c_i + src_i - reaction])
            by_v, by_i = diags(rate * c_i), diags(rate * c_v)
            jac = bmat([[op_v - by_v, -by_i], [-by_v, op_i - by_i]],
                       format="csc")
            step = spsolve(jac, -residual)
            relative = step / np.concatenate([c_v, c_i])
            damp = min(1.0, 0.9 / max(1e-30, np.max(-relative)))
            c_v = c_v + damp * step[:n]
            c_i = c_i + damp * step[n:]
            if np.max(np.abs(relative)) < 1e-7:
                converged = True
                break
        assert converged
        result[rate] = c_v[-1] - c_i[-1]
    return result


# Critical ratio: numerical root against the formula, for two materials
lam_c = critical_formula(SILICON)
for material in (SILICON, (7.0, 6.0, 0.6, 4.0)):
    assert abs(critical_numeric(material) / critical_formula(material) - 1) < 1e-5

# Sign of the surviving excess on both sides, and its slope at the critical point
excess = {r: surviving_excess(r * lam_c) for r in (0.8, 0.9, 1.1, 1.2)}
assert all(np.sign(p) == np.sign(r - 1) for r, p in excess.items())
CV, CI, DV, DI = SILICON
kappa = (CV + CI) / (DV * CV + DI * CI)
slope_formula = (CV - CI) * lam_c * kappa / (1 + lam_c * kappa)
slope_numeric = (surviving_excess(1.005 * lam_c)
                 - surviving_excess(0.995 * lam_c)) / 0.01
assert abs(slope_numeric / slope_formula - 1) < 5e-3

# Finite recombination: no criterion at zero rate, fast limit at high rate
rates = [0.0] + [10**(0.5 * j) for j in range(-4, 11)]
finite = {r: finite_rate_excess(r * lam_c, rates) for r in (0.8, 1.0, 1.2)}
for r in (0.8, 1.2):
    assert abs(finite[r][0.0] - (CV - CI)) < 1e-6
    errors = [abs(finite[r][k] - excess[r]) for k in (rates[5], rates[9], rates[15])]
    assert errors[0] > errors[1] > errors[2]
    assert errors[2] < 0.02             # one percent of C_V - C_I: grid and rate
assert abs(finite[1.0][rates[15]]) < 0.01

# Dimensional example
ell = K_B * T_MELT**2 / (E_MEAN * GRADIENT)             # cm
to_ratio = D_UNIT * E_MEAN / (K_B * T_MELT**2) * 6000   # to mm^2/(K min)
ratio_c = lam_c * to_ratio
pull_c = lam_c * D_UNIT / ell                           # cm/s

# Neglected effects on the critical ratio
mig = (MIG_VAC / E_MEAN, MIG_INT / E_MEAN)
curve = K_B * T_MELT / E_MEAN
shift_diff = critical_numeric(mig=mig) / lam_c - 1
shift_temp = critical_numeric(curve=curve, depth=10.0) / lam_c - 1
shift_both = critical_numeric(mig=mig, curve=curve, depth=10.0) / lam_c - 1
a_si = const.physical_constants["lattice parameter of silicon"][0]
omega_si = (a_si * 1e9)**3 / 8                          # nm^3
stress = 10e6                                           # Pa, mean compression from in-plane stress
boost = np.exp(stress * omega_si * 1e-27 / (const.k * T_MELT))
shift_stress = critical_formula((CV * boost, CI / boost, DV, DI)) / lam_c - 1
shift_conc = critical_formula((1.01 * CV, CI, DV, DI)) / lam_c - 1
capture_radius, capture_barrier = 3e-8, 1.0             # cm, eV
k_rec = (4 * np.pi * capture_radius * (DV + DI) * D_UNIT
         * np.exp(-capture_barrier / (K_B * T_MELT)))   # cm^3/s
rate_real = k_rec * C_UNIT * ell**2 / D_UNIT
radial = np.sqrt(DI * D_UNIT * ell / pull_c)            # cm

# Oxide nucleation at 1000 C
T_ANNEAL = 1273.15
kt = K_B * T_ANNEAL
oxygen, solubility = 8e17, 1e17                         # cm^-3
omega_ox, sigma_si, e_strain = 0.045, 0.5, 1.5          # nm^3, J/m^2, eV
gamma = (omega_ox / omega_si - 1) / 2
vol_o = omega_ox / 2
sigma = sigma_si / const.e * 1e-18                      # eV/nm^2
base = kt * np.log(oxygen / solubility)


def energy_at(x, s_v):
    return base + x * kt * np.log(s_v) - e_strain * (1 - x / gamma)**2


nuclei = {}
for name, s_v in (("vacancy-rich", 10.0), ("neutral", 1.0), ("interstitial-rich", 0.1)):
    gain = gamma * kt * np.log(s_v)
    drive = base + gain + gain**2 / (4 * e_strain)
    x_best = gamma * (1 + gain / (2 * e_strain))
    best = minimize_scalar(lambda x: -energy_at(x, s_v), bounds=(0, 3 * gamma),
                           method="bounded", options={"xatol": 1e-9})
    assert abs(-best.fun - drive) < 1e-8 and abs(best.x - x_best) < 1e-5
    barrier = 16 * np.pi * sigma**3 * vol_o**2 / (3 * drive**2)

    def cluster_energy(n_ox):
        radius = (3 * n_ox * vol_o / (4 * np.pi))**(1 / 3)
        return 4 * np.pi * radius**2 * sigma - n_ox * drive

    top = minimize_scalar(lambda n_ox: -cluster_energy(n_ox), bounds=(0.01, 2e4),
                          method="bounded", options={"xatol": 1e-6})
    assert abs(-top.fun / barrier - 1) < 1e-6
    nuclei[name] = (s_v, x_best, drive, barrier, top.x)
assert (nuclei["vacancy-rich"][3] < nuclei["neutral"][3]
        < nuclei["interstitial-rich"][3])

cooling_factor = 1 / kt - 1 / (K_B * T_MELT)
eq_vac = CV * C_UNIT * np.exp(-E_VAC * cooling_factor)
eq_int = CI * C_UNIT * np.exp(-E_INT * cooling_factor)
free_vac = nuclei["vacancy-rich"][0] * eq_vac
free_int = eq_int / nuclei["interstitial-rich"][0]
housed = free_vac / gamma

print(f"melting temperature: {T_MELT:.0f} K; gradient: {GRADIENT/10:.1f} K/mm")
print(f"formation energies V, I, mean: {E_VAC:.1f}, {E_INT:.1f}, {E_MEAN:.1f} eV")
print(f"C_Vm, C_Im: {CV*C_UNIT:.2e}, {CI*C_UNIT:.2e} cm^-3")
print(f"D_V, D_I at melting: {DV*D_UNIT:.1e}, {DI*D_UNIT:.1e} cm^2/s")
print(f"decay length ell: {ell*10:.2f} mm")
print(f"critical lam: {lam_c*D_UNIT:.3e} cm^2/s")
print(f"critical V/G, formula: {ratio_c:.4f} mm^2/(K min)")
print(f"critical V/G, formula: {ratio_c/6000:.3e} cm^2/(K s)")
print(f"critical V/G, numerical: {critical_numeric()*to_ratio:.4f} mm^2/(K min)")
print(f"critical pull rate: {pull_c*600:.3f} mm/min")
print(f"lam_c*kappa: {lam_c*kappa:.3f}")
print(f"slope d phi/d ln(V/G), formula: {slope_formula*C_UNIT:.4e} cm^-3")
print(f"slope d phi/d ln(V/G), numerical: {slope_numeric*C_UNIT:.4e} cm^-3")
for r, p in excess.items():
    print(f"excess phi at {r:.1f} of critical: {p*C_UNIT:.3e} cm^-3")
for k in (rates[0], rates[5], rates[9], rates[15]):
    print(f"reduced recombination rate {k:.0e}: phi at 0.8, 1.2 of critical: "
          f"{finite[0.8][k]*C_UNIT:.3e}, {finite[1.2][k]*C_UNIT:.3e} cm^-3")
print(f"capture radius, barrier: {capture_radius*1e7:.1f} nm, {capture_barrier:.1f} eV")
print(f"reduced recombination rate of example: {rate_real:.1e}")
print(f"migration energies V, I: {MIG_VAC:.1f}, {MIG_INT:.1f} eV")
print(f"shift of critical V/G, D(T): {100*shift_diff:.1f} %")
print(f"shift of critical V/G, linear T: {100*shift_temp:.1f} %")
print(f"shift of critical V/G, D(T) and linear T: {100*shift_both:.1f} %")
print(f"shift, {stress/1e6:.0f} MPa mean compression from in-plane stress, relaxation volumes -/+ one site: "
      f"{100*shift_stress:.1f} %")
print(f"shift, C_Vm raised by 1 %: {100*shift_conc:.1f} %")
print(f"interstitial diffusion length during ell/V: {radial*10:.1f} mm")
print(f"anneal temperature: {T_ANNEAL:.2f} K; kT: {kt:.4f} eV")
print(f"oxygen, solubility: {oxygen:.1e}, {solubility:.1e} cm^-3")
print(f"volume per Si, per SiO2: {omega_si:.5f}, {omega_ox:.5f} nm^3")
print(f"interface energy: {sigma_si:.2f} J/m^2 = {sigma:.3f} eV/nm^2")
print(f"strain energy e0: {e_strain:.1f} eV per O; gamma: {gamma:.3f} V per O")
print(f"oxygen driving energy kT ln S_O: {base:.4f} eV")
for name, (s_v, x_b, drive, barrier, n_c) in nuclei.items():
    print(f"{name}: S_V {s_v:.1f}, x {x_b:.3f}, f {drive:.4f} eV, "
          f"barrier {barrier:.2f} eV = {barrier/kt:.1f} kT, n* {n_c:.1f} O")
print(f"equilibrium V, I at anneal: {eq_vac:.2e}, {eq_int:.2e} cm^-3")
print(f"free V, I assumed at anneal: {free_vac:.2e}, {free_int:.2e} cm^-3")
print(f"S_V at anneal if all phi at 1.1 stayed free: {excess[1.1]*C_UNIT/eq_vac:.0f}")
print(f"oxygen housed by free V: {housed:.2e} cm^-3, fraction {housed/oxygen:.1e}")
print("all assertions hold")
```

Printed output:

```
melting temperature: 1685 K; gradient: 3.0 K/mm
formation energies V, I, mean: 3.8, 4.2, 4.0 eV
C_Vm, C_Im: 8.00e+14, 6.00e+14 cm^-3
D_V, D_I at melting: 4.0e-05, 5.0e-04 cm^2/s
decay length ell: 20.39 mm
critical lam: 1.340e-03 cm^2/s
critical V/G, formula: 0.1314 mm^2/(K min)
critical V/G, formula: 2.191e-05 cm^2/(K s)
critical V/G, numerical: 0.1314 mm^2/(K min)
critical pull rate: 0.394 mm/min
lam_c*kappa: 5.651
slope d phi/d ln(V/G), formula: 1.6993e+14 cm^-3
slope d phi/d ln(V/G), numerical: 1.6993e+14 cm^-3
excess phi at 0.8 of critical: -4.088e+13 cm^-3
excess phi at 0.9 of critical: -1.856e+13 cm^-3
excess phi at 1.1 of critical: 1.567e+13 cm^-3
excess phi at 1.2 of critical: 2.906e+13 cm^-3
reduced recombination rate 0e+00: phi at 0.8, 1.2 of critical: 2.000e+14, 2.000e+14 cm^-3
reduced recombination rate 1e+00: phi at 0.8, 1.2 of critical: 1.394e+14, 1.735e+14 cm^-3
reduced recombination rate 1e+02: phi at 0.8, 1.2 of critical: -2.999e+13, 4.324e+13 cm^-3
reduced recombination rate 1e+05: phi at 0.8, 1.2 of critical: -4.087e+13, 2.908e+13 cm^-3
capture radius, barrier: 0.3 nm, 1.0 eV
reduced recombination rate of example: 8.6e+05
migration energies V, I: 0.4, 0.9 eV
shift of critical V/G, D(T): -3.5 %
shift of critical V/G, linear T: 1.1 %
shift of critical V/G, D(T) and linear T: -2.5 %
shift, 10 MPa mean compression from in-plane stress, relaxation volumes -/+ one site: -6.7 %
shift, C_Vm raised by 1 %: -4.0 %
interstitial diffusion length during ell/V: 12.5 mm
anneal temperature: 1273.15 K; kT: 0.1097 eV
oxygen, solubility: 8.0e+17, 1.0e+17 cm^-3
volume per Si, per SiO2: 0.02002, 0.04500 nm^3
interface energy: 0.50 J/m^2 = 3.121 eV/nm^2
strain energy e0: 1.5 eV per O; gamma: 0.624 V per O
oxygen driving energy kT ln S_O: 0.2281 eV
vacancy-rich: S_V 10.0, x 0.656, f 0.3898 eV, barrier 1.70 eV = 15.5 kT, n* 8.7 O
neutral: S_V 1.0, x 0.624, f 0.2281 eV, barrier 4.95 eV = 45.1 kT, n* 43.4 O
interstitial-rich: S_V 0.1, x 0.591, f 0.0747 eV, barrier 46.16 eV = 420.8 kT, n* 1235.4 O
equilibrium V, I at anneal: 1.68e+11, 5.18e+10 cm^-3
free V, I assumed at anneal: 1.68e+12, 5.18e+11 cm^-3
S_V at anneal if all phi at 1.1 stayed free: 93
oxygen housed by free V: 2.70e+12 cm^-3, fraction 3.4e-06
all assertions hold
```
